# Stable-states picture of Northrup and Hynes for a diffusive torsion

## Problem and conventions

A molecule has one slow coordinate, a torsion angle $\phi$ with $a\le\phi\le b$, and a smooth, finite potential of mean force $U(\phi)$. The motion is overdamped, with a constant rotational diffusion coefficient $D$, and both ends of the interval reflect. The equilibrium density is $\rho(\phi)\propto e^{-U/k_BT}$, normalised to 1. With the probability density written as $p=\rho f$, the Smoluchowski equation and its flux $\Gamma$ are

$$\partial_t p=-\partial_\phi\Gamma,\qquad \Gamma=-D\rho\,\partial_\phi f. \tag{1}$$

Two separate surfaces, $S_R$ at $\phi_R$ and $S_P$ at $\phi_P>\phi_R$, divide the interval into the stable reactant R ($\phi\le\phi_R$), the intermediate region I, and the stable product P ($\phi\ge\phi_P$). Their equilibrium probabilities are $X_R$, $X_I$ and $X_P$. The populations of R and P in a general state are $N_R$ and $N_P$. The rate constants $k_f$ and $k_r$ belong to the two-state law, in which the net reactive current is $k_fN_R-k_rN_P$.

Let $h_R$ and $h_P$ equal 1 inside R and P respectively and 0 elsewhere, and define

$$A(\phi)=\frac{h_R}{X_R}-\frac{h_P}{X_P},\qquad F(\phi)=\int_a^\phi\rho A\,d\phi'. \tag{2}$$

The function $F$ rises from 0 to 1 across R, equals 1 throughout I, and falls back to 0 across P.

Three partial rate constants are defined as follows.

- The **barrier rate constant** $k_b$ is the steady current into an absorbing $S_P$, per unit reactant population, when R is kept in internal equilibrium up to $S_R$.
- The **supply rate** $k_R$ is the inverse of the mean time to reach $S_R$ for the first time, starting from the equilibrium distribution within R.
- The **supply rate** $k_P$ is the same quantity for P and $S_P$.

Let $\psi(t|\phi_0)$ be the flux absorbed at $S_P$ at time $t$ for a molecule started at $\phi_0$ in I, when both surfaces absorb. The correlation between the flux leaving R and the flux absorbed at $S_P$ is

$$C(t)=\langle\Gamma_R(0)\,\Gamma_P^{*}(t)\rangle\equiv\lim_{\epsilon\to0}\frac{D\rho(\phi_R)}{\epsilon}\,\psi(t|\phi_R+\epsilon). \tag{3}$$

The star denotes the dynamics with two absorbing surfaces. The factor $D\rho(\phi_R)/\epsilon$ is the equilibrium frequency of departures from R when the motion is resolved in steps of length $\epsilon$.

**To be shown, by two methods:**

$$k_b=\frac1{X_R}\int_0^\infty C(t)\,dt=\left[X_R\int_{\phi_R}^{\phi_P}\frac{d\phi}{D\rho}\right]^{-1}, \tag{4}$$

$$\frac1{k_R}=X_R\int_a^{\phi_R}\frac{F^2}{D\rho}\,d\phi,\qquad \frac1{k_P}=X_P\int_{\phi_P}^{b}\frac{F^2}{D\rho}\,d\phi, \tag{5}$$

$$\boxed{\frac1{k_f}=\frac1{k_b}+\frac1{k_R}+\frac1{Kk_P}},\qquad K=\frac{k_f}{k_r}=\frac{X_P}{X_R}. \tag{6}$$

The premises of each method are then to be stated, and the result applied to a model of the biphenyl torsion in a viscous solvent.

## Route 1: boundary-value problems for the density

### Step 1. The barrier current as a flux correlation

Let I be empty at $t=0$. From then on hold $f=f_R=N_R/X_R$ at $S_R$, which expresses internal equilibrium in R, and hold $f=0$ at $S_P$.

Let $G(\phi,t|\phi_0)$ be the propagator in I with both surfaces absorbing. It vanishes when either angle lies on a surface. With $\partial_0=\partial/\partial\phi_0$, it obeys the backward equation

$$\rho(\phi_0)\,\partial_tG=\partial_0\big(D\rho\,\partial_0G\big).$$

For $0\le t'\le t$ consider

$$M(t')=\int_{\phi_R}^{\phi_P}G(\phi,t-t'|\phi_0)\,\rho(\phi_0)f(\phi_0,t')\,d\phi_0 .$$

The initial condition gives $M(0)=0$, and $G$ reduces to a delta function at zero time, so $M(t)=p(\phi,t)$. Differentiate, use (1) for $f$ and the backward equation for $G$, and integrate by parts:

$$\frac{dM}{dt'}=\Big[D\rho\,\big(G\,\partial_0f-f\,\partial_0G\big)\Big]_{\phi_R}^{\phi_P}=f_R\,D\rho(\phi_R)\,\partial_0G\big|_{\phi_0=\phi_R}.$$

The other three boundary terms vanish because $G=0$ on both surfaces and $f=0$ on $S_P$. Integration over $t'$ gives

$$p(\phi,t)=f_R\,D\rho(\phi_R)\int_0^t\partial_0G(\phi,t'|\phi_0)\big|_{\phi_0=\phi_R}\,dt'.$$

At an absorbing surface the density is zero, so the flux there is $-D\,\partial_\phi p$. In the same way $\psi=-D\,\partial_\phi G$ at $\phi_P$. Since $\psi(t|\phi_R)=0$, the limit in (3) is $D\rho(\phi_R)\,\partial_0\psi$ at $\phi_R$. The flux into $S_P$ is therefore

$$\Gamma(\phi_P,t)=\frac{N_R}{X_R}\int_0^tC(t')\,dt'.$$

The limit $t\to\infty$, divided by $N_R$, is the first equality in (4).

### Step 2. The value of the integral

In a steady state without sources in I, the flux there has a constant value $J$. Equation (1) then gives $\partial_\phi f=-J/(D\rho)$, so that

$$f(\phi_R)-f(\phi_P)=J\int_{\phi_R}^{\phi_P}\frac{d\phi}{D\rho}. \tag{7}$$

Inserting $f(\phi_R)=N_R/X_R$, $f(\phi_P)=0$ and $J=k_bN_R$ gives the second equality in (4). For any boundary values, the right side of (7) can now be written $J/(X_Rk_b)$.

### Step 3. The supply rates

Start with the density $\rho/X_R$ in R and let $S_R$ absorb. Write the time integral of the density as $\int_0^\infty p\,dt=\rho\,u(\phi)$, with $u(\phi_R)=0$. The mean arrival time is the time integral of the survival probability, so $1/k_R=\int_R\rho u\,d\phi$.

Integrate (1) over all time, and then over angle from the reflecting end. Since $\rho/X_R=F'$ in R, where a prime on a function denotes its derivative, the result is $-D\rho\,u'=F$. Integration by parts, with $F(a)=0$ and $u(\phi_R)=0$, gives

$$\frac1{k_R}=X_R\int_RF'u\,d\phi=-X_R\int_RFu'\,d\phi=X_R\int_R\frac{F^2}{D\rho}\,d\phi .$$

In P the initial density is $\rho/X_P=-F'$, and the time-integrated flux is $-D\rho\,u'=-F$. With $u(\phi_P)=0$ and $F(b)=0$,

$$\frac1{k_P}=-X_P\int_PF'u\,d\phi=X_P\int_PFu'\,d\phi=X_P\int_P\frac{F^2}{D\rho}\,d\phi .$$

These are the two formulas (5).

### Step 4. The three regions in series

Now let neither surface absorb. Feed molecules into R at the total rate $J$, distributed as $\rho/X_R$, and withdraw them from P at the same rate, distributed as $\rho/X_P$. Take $J$ small enough for the density to stay positive. The steady state obeys $\partial_\phi\Gamma=J\rho A$ with $\Gamma(a)=0$, and hence

$$\Gamma=JF,\qquad f'=-\frac{JF}{D\rho}.$$

The populations follow by parts, with the help of (5):

$$\frac{N_R}{X_R}=\int_RF'f\,d\phi=f(\phi_R)-\int_RFf'\,d\phi=f(\phi_R)+\frac{J}{X_Rk_R}, \tag{8}$$

$$\frac{N_P}{X_P}=-\int_PF'f\,d\phi=f(\phi_P)+\int_PFf'\,d\phi=f(\phi_P)-\frac{J}{X_Pk_P}. \tag{9}$$

For $J>0$, the value of $f$ at $S_R$ thus lies below its mean over R, and its value at $S_P$ lies above its mean over P. Subtract (9) from (8) and use (7):

$$\frac{N_R}{X_R}-\frac{N_P}{X_P}=J\left[\frac1{X_Rk_R}+\frac1{X_Rk_b}+\frac1{X_Pk_P}\right]. \tag{10}$$

Call the bracket $\Omega$, the total resistance. Equation (10) has the form $J=k_fN_R-k_rN_P$, with

$$k_f=\frac1{X_R\Omega},\qquad k_r=\frac1{X_P\Omega}.$$

Their ratio is $K=X_P/X_R$, and $1/k_f=X_R\Omega$ is the sum (6).

## Route 2: counting events on an equilibrium trajectory

### Step 1. The random walk

Divide the interval into cells of width $\epsilon$, with site $i$ at the centre $\phi_i$ of each cell. Give the sites probabilities $w_i\propto\rho(\phi_i)$ that sum to 1. Bond $l$ joins sites $l$ and $l+1$ and is assigned the frequency

$$g_l=\frac{D\,\rho(\phi_l+\epsilon/2)}{\epsilon}.$$

The walker jumps from $l$ to $l+1$ at the rate $g_l/w_l$, and back at the rate $g_l/w_{l+1}$. At equilibrium it therefore crosses bond $l$ with frequency $g_l$ in each direction. For occupation probabilities $w_if_i$ the master equation is

$$w_i\,\frac{df_i}{dt}=g_i(f_{i+1}-f_i)-g_{i-1}(f_i-f_{i-1}),$$

which is the central-difference form of (1).

Let $m$ be the last site of R and $n\ge m+2$ the first site of P. The probabilities $X_R$ and $X_P$ are now sums of the $w_i$. Let $T_{ij}$ be the mean time of first arrival at $j$ from $i$, with $T_{ii}=0$.

### Step 2. Counting passages

A passage from R to P is a piece of trajectory that leaves site $m$ and reaches site $n$ without returning to $m$. Departures from R occur with frequency $g_m$, and each puts the walker on site $m+1$. By the Markov property, a departure becomes a passage of duration between $t$ and $t+dt$ with probability $\psi(t|m+1)\,dt$, where $\psi$ is computed with $m$ and $n$ absorbing. The frequency of passages is then

$$\nu_{mn}=\int_0^\infty g_m\,\psi(t|m+1)\,dt. \tag{11}$$

The integrand is the product in (3) before the limit is taken. These passages make up the current that an equilibrium reactant of population $X_R$ sends into an absorbing product, so $k_b=\nu_{mn}/X_R$.

To evaluate the frequency, introduce the coordinate

$$s_i=\sum_{l<i}\frac1{g_l}.$$

From an interior site $i$, a jump to the right changes $s$ by $1/g_i$ and occurs at the rate $g_i/w_i$. A jump to the left changes it by $-1/g_{i-1}$ and occurs at the rate $g_{i-1}/w_i$. The two contributions to the mean drift cancel, so $s$ is a martingale until the walker reaches an end site.

Start the walker at $i+1$ and stop it on reaching either $i$ or a site $j>i$. Let $q$ be the probability of stopping at $j$. The stopped martingale is bounded, so the optional stopping theorem gives

$$s_{i+1}=(1-q)\,s_i+q\,s_j,\qquad q=\frac{1}{g_i\,(s_j-s_i)}.$$

For any pair of sites $i<j$, the frequency of passages from $i$ to $j$ is thus

$$\nu_{ij}=g_i\,q=\frac1{s_j-s_i}. \tag{12}$$

For the pair $m,n$ this gives

$$\frac1{k_b}=X_R\sum_{l=m}^{n-1}\frac1{g_l}. \tag{13}$$

A long trajectory splits into successive round trips from $i$ to $j$ and back, and each contains one passage from $i$ to $j$. By the renewal theorem, the mean duration of a round trip is $1/\nu_{ij}$, so

$$T_{ij}+T_{ji}=|s_j-s_i|. \tag{14}$$

### Step 3. Counting stays in the wells

Let $W_l=\sum_{i\le l}w_i$ be the fraction of time spent to the left of bond $l$. Stays on that side begin with frequency $g_l$, start at site $l$, and last $T_{l,l+1}$ on average. Hence $W_l=g_lT_{l,l+1}$, and the same count on the right side gives $1-W_l=g_lT_{l+1,l}$.

Define $\mu_i=w_iA_i$ and $F_l=\sum_{i\le l}\mu_i$, the lattice form of (2). Then $F_l=W_l/X_R$ for $l<m$, $F_l=1$ for $m\le l<n$, and $F_l=(1-W_l)/X_P$ for $l\ge n$.

The walker cannot skip a site, so mean arrival times add along the chain. Averaging over the starting site and exchanging the order of summation gives

$$\frac1{k_R}=\sum_{i\le m}\frac{w_i}{X_R}\sum_{l=i}^{m-1}\frac{W_l}{g_l}=X_R\sum_{l<m}\frac{F_l^2}{g_l}, \tag{15}$$

$$\frac1{k_P}=\sum_{i\ge n}\frac{w_i}{X_P}\sum_{l=n}^{i-1}\frac{1-W_l}{g_l}=X_P\sum_{l\ge n}\frac{F_l^2}{g_l}. \tag{16}$$

### Step 4. Rate constants from the decay of a fluctuation

Require the two-state law to satisfy detailed balance, $k_fX_R=k_rX_P$. Under that law the imbalance $N_R/X_R-N_P/X_P$ decays exponentially at the rate $k_f+k_r$.

For the walker, the imbalance is the mean value of $A$. After a preparation with $f-1$ proportional to $A$, it decays in proportion to the equilibrium correlation $\langle A(0)A(t)\rangle$. Fix the rate constants by equating the areas under the two normalised decays:

$$\frac1{k_f+k_r}=\tau\equiv\frac1{\langle A^2\rangle}\int_0^\infty\langle A(0)A(t)\rangle\,dt. \tag{17}$$

Here $\langle A^2\rangle=1/X_R+1/X_P$, and detailed balance gives $k_f+k_r=k_fX_R\langle A^2\rangle$. Therefore

$$\frac1{k_f}=X_R\int_0^\infty\langle A(0)A(t)\rangle\,dt. \tag{18}$$

### Step 5. The area in terms of round trips

Let $p_{ij}(t)$ be the probability of being at $j$ a time $t$ after starting at $i$, and define

$$Y_{ij}=\int_0^\infty\big[p_{ij}(t)-w_j\big]\,dt .$$

Up to a long time $t$, a walker started at $j$ spends the mean time $w_jt+Y_{jj}$ there. A walker started at $i$ spends no time at $j$ before its first arrival, and afterwards behaves as one started at $j$. Its mean time at $j$ is thus $w_j(t-T_{ij})+Y_{jj}$, which means

$$Y_{ij}=Y_{jj}-w_jT_{ij}.$$

Since $\sum_i\mu_i=0$, any term independent of $i$ drops out of a sum weighted with $\mu_i$. Consequently

$$\int_0^\infty\langle A(0)A(t)\rangle\,dt=\sum_{i,j}\mu_iY_{ij}A_j=-\sum_{i,j}\mu_i\mu_jT_{ij}=-\sum_{i<j}\mu_i\mu_j\,(s_j-s_i),$$

where the last step pairs $T_{ij}$ with $T_{ji}$ and uses (14).

Bond $l$ contributes $1/g_l$ to $s_j-s_i$ when $i\le l<j$. The weights $\mu$ on its left sum to $F_l$, and those on its right sum to $-F_l$. Collecting terms bond by bond turns (18) into

$$\frac1{k_f}=X_R\sum_l\frac{F_l^2}{g_l}. \tag{19}$$

By (15), the bonds with $l<m$ contribute $1/k_R$. By (13), those with $m\le l<n$ contribute $1/k_b$. By (16), those with $l\ge n$ contribute $X_R/(X_Pk_P)=1/(Kk_P)$. This proves (6) at every spacing $\epsilon$.

As $\epsilon\to0$, the terms $1/g_l=\epsilon/(D\rho)$ become the elements of Riemann sums. Equations (11) and (13) then become (4), and (15) and (16) become (5).

## What each route assumes

**Shared premises.** The motion is Markovian and overdamped, runs along one coordinate, and obeys detailed balance. The ends reflect, the surfaces are fixed, and the supply rates refer to equilibrium starting distributions within the wells. Neither route uses a high barrier, a parabolic potential or a small value of $X_I$.

**Route 1** takes the continuum equation (1) as its starting point and defines the rate constants as the coefficients of a steady current. It assumes that molecules are fed and withdrawn in proportion to $\rho$ within each well. Another feeding profile within the wells would change $\Gamma$ there, and with it the last terms of (8) and (9), while leaving (7) unchanged. The relation $k_f/k_r=X_P/X_R$ is a result of this route.

**Route 2** uses a stationary equilibrium trajectory with no sources. It assumes nearest-neighbour jumps on a finite connected chain, the Markov property at first-arrival times, and the representation of the diffusion as the limit $\epsilon\to0$ of that chain. It defines the rate constants through the area (17). The relation $k_f/k_r=X_P/X_R$ is a premise of this route.

**Why the two definitions agree.** The source in Route 1 adds the density $J\rho A\,dt$ in each interval $dt$. A time $t$ later, that addition contributes $J\langle A(0)A(t)\rangle\,dt$ to the mean of $A$. Summing over all earlier times and comparing with (10) gives $\Omega=\int_0^\infty\langle A(0)A(t)\rangle\,dt$, which is (18).

**Relation to the slowest relaxation.** Neither route assumes a single exponential decay. Detailed balance makes the evolution operator self-adjoint with weight $\rho$, and $A$ has zero mean. Hence $\langle A(0)A(t)\rangle=\sum_{\alpha\ge1}c_\alpha^2e^{-\lambda_\alpha t}$, with real coefficients $c_\alpha$ and rates $0<\lambda_1\le\lambda_2\le\dots$ By (17), $\tau$ is a weighted mean of the times $1/\lambda_\alpha$, so

$$k_f+k_r\ge\lambda_1. \tag{20}$$

Equality holds when $A$ contains the slowest mode and no other.

**When the flux correlation gives the full rate constant.** Equations (4) and (6) combine to

$$k_f=\frac{X_R^{-1}\int_0^\infty C(t)\,dt}{1+k_b/k_R+k_b/(Kk_P)}.$$

The denominator exceeds 1, so $k_f<k_b$. The flux-correlation integral divided by $X_R$, that is $k_b$, becomes $k_f$ in the limit of fast supply, $k_b/k_R\to0$ and $k_b/(Kk_P)\to0$.

**The opposite limit.** Take a flat potential on an interval of length $L$, with R and P each of length $\ell$. Then $K=1$ and $F$ is linear in each well, and (4) to (6) give

$$\frac1{k_b}=\frac{\ell(L-2\ell)}{D},\qquad\frac1{k_R}=\frac1{k_P}=\frac{\ell^2}{3D},\qquad\frac1{k_f}=\frac{\ell(3L-4\ell)}{3D}.$$

As the surfaces merge, $\ell\to L/2$, the barrier rate constant diverges. The full rate constant tends to the finite value $6D/L^2$, set by the two supply terms.

## Application: a model of the biphenyl torsion

Represent the molecule by two rigid rings with dihedral angle $\phi$, measured from the planar form. Assume the potential

$$U(\phi)=V\cos^22\phi-\frac{\Delta}{2}\sin2\phi ,$$

with an assumed barrier parameter $V$ = 6 kJ/mol. An assumed bias $\Delta$ = 1.5 kJ/mol, imposed by the surroundings of the model, favours one sense of twist. Since $V>\Delta/4$, the points $\phi=\pm\pi/4$ are minima, and the one at $+\pi/4$ is lower by $\Delta$.

The potential is unchanged by the reflections $\phi\to\pm\pi/2-\phi$. The freely turning angle can therefore be folded into $-\pi/4\le\phi\le\pi/4$, where it obeys (1) with reflecting ends. The planar and perpendicular forms both map onto $\phi=0$, so the rate constants count both paths between the two senses of twist. Place the surfaces at $\phi_R=-\phi_s$ and $\phi_P=\phi_s$.

For the friction assume $D=k_BT/(\eta v)$, with an assumed viscosity $\eta$ = 0.02 Pa s and an assumed effective hydrodynamic volume $v$ = 0.1 nm³. At $T$ = 300 K this gives $D$ = 2.07 rad²/ns and $V/k_BT$ = 2.41. Equations (4) to (6) then yield the following values, which are properties of the model.

| $\phi_s$ | $X_I$ | $K$ | $1/k_b$ (ns) | $1/k_R$ (ns) | $1/(Kk_P)$ (ns) | $1/k_f$ (ns) | $k_f+k_r$ (ns⁻¹) |
|---|---|---|---|---|---|---|---|
| 5° | 0.0237 | 1.68 | 0.226 | 0.284 | 0.226 | 0.737 | 2.16 |
| 15° | 0.0873 | 1.72 | 0.531 | 0.114 | 0.0786 | 0.724 | 2.19 |
| 25° | 0.219 | 1.76 | 0.586 | 0.0325 | 0.0199 | 0.639 | 2.46 |

In the first row the two supply terms together exceed the barrier term, and $k_f/k_b$ = 0.307. In the last row the barrier term exceeds their sum, and $k_f/k_b$ = 0.918. Moving the surfaces from the first position to the last multiplies $k_b$ by 0.386 and $k_f$ by 1.15.

For $\phi_s$ = 15°, the rate matrix of the Route 2 chain with 36 sites gives the area $\tau$ = 0.457 ns, and the integrals give $1/(k_f+k_r)$ = 0.457 ns. The slowest relaxation rate of that chain is $\lambda_1$ = 2.12 ns⁻¹. It lies below $k_f+k_r$ in every row, in agreement with (20).

Each term of (6) is proportional to $1/D$, and hence to $\eta$. At fixed potential, temperature and surfaces, the model's $k_f$ is therefore inversely proportional to the viscosity, and the share of each resistance in $1/k_f$ is independent of it.